# Silicon Oxidation Slowed by Emitted Interstitials: Two Derivations of the Growth Law: a numerical check

```python
"""Interfacial silicon emission: growth of a thin oxide on silicon.

Result under test (quasi-steady, oxygen supply not limiting):
    dX/dt = v0 / (1 + s*tanh(X/lam))
X: oxide thickness; R0: Si oxidised per area and time at an interface
without interstitials; nu: interstitials emitted per oxidised Si;
C0: density of interstitial sites; theta: their occupation;
D: interstitial diffusivity; kappa: oxidation rate of interstitials in
the oxide; omega: oxide volume per Si; v0 = omega*(1+nu)*R0;
lam = sqrt(D/kappa); ell = D*C0/(nu*R0); s = lam/ell.
Lengths in angstrom, times in seconds, energies in eV.
All material parameters are round model choices.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

nu, omega, C0 = 0.5, 45.0, 1.0e-4
D, kappa, R0 = 250.0, 0.025, 0.002
permeability = 5.0            # oxygen diffusivity times surface density
kT, E_R, E_D, E_kappa = 0.1, 1.6, 2.6, 2.2

lam = np.sqrt(D / kappa)
ell = D * C0 / (nu * R0)
s = lam / ell
v0 = omega * (1 + nu) * R0
v_plateau = v0 / (1 + s)
offset = lam * np.log(2) * s / (1 + s)
epsilon = omega * C0 * (1 + nu) / nu


def law_factor(X):
    return 1 / (1 + s * np.tanh(X / lam))


def law_thickness(t, X0):
    def residual(X):
        logs = np.log(np.cosh(X / lam) / np.cosh(X0 / lam))
        return X - X0 + s * lam * logs - v0 * t
    return brentq(residual, X0, X0 + v0 * t + 1)


def steady_factor(X, rate, diff, sink, cells=4000):
    """R/R0 from a finite-difference solution of the steady profile."""
    dx = X / cells
    band = np.zeros((3, cells))
    band[0, 1:] = -diff * C0 / dx
    band[2, :-1] = -diff * C0 / dx
    band[1] = 2 * diff * C0 / dx + sink * C0 * dx
    band[1, 0] = nu * rate + diff * C0 / dx + sink * C0 * dx / 2
    source = np.zeros(cells)
    source[0] = nu * rate
    return 1 - solve_banded((1, 1), band, source)[0]


def simulate(times, X0, diff, sink, density, cells=120):
    """Moving-boundary transport with storage and convection.

    Returns thickness and the time integral of R/R0 at the given times;
    the oxide starts without interstitials.
    """
    y = np.linspace(0, 1, cells + 1)
    emit = nu * R0
    carry = omega * R0 * density

    def rhs(t, z):
        X = z[-2]
        th = z[:-2] / X
        dx = X / cells
        g = 2 * diff * density / dx
        b = emit + g + carry
        c = emit + g * th[0]
        th_interface = 2 * c / (b + np.sqrt(b * b - 4 * carry * c))
        R = R0 * (1 - th_interface)
        burnt = np.concatenate(([0.0], np.cumsum(th))) * dx * sink * density
        u = omega * (R + burnt)
        out = g * th[-1]
        X_dot = u[-1] + omega * out
        flux = np.empty(cells + 1)
        flux[0], flux[-1] = nu * R, out
        flux[1:-1] = (diff * density * (th[:-1] - th[1:]) / dx
                      + (u[1:-1] - y[1:-1] * X_dot) * density
                      * (th[:-1] + th[1:]) / 2)
        dz = np.empty_like(z)
        dz[:-2] = cells * ((flux[:-1] - flux[1:]) / density
                           - sink * th * dx)
        dz[-2], dz[-1] = X_dot, R / R0
        return dz

    start = np.zeros(cells + 2)
    start[-2] = X0
    sol = solve_ivp(rhs, (0, times[-1]), start, method="BDF",
                    t_eval=times, rtol=1e-7, atol=1e-9)
    assert sol.success
    return sol.y[-2], sol.y[-1]


def chain_occupation(inject, hop, sink, sites):
    """Mean occupations from the closed linear equations."""
    M = np.diag(np.full(sites, 2 * hop + sink))
    M -= hop * (np.eye(sites, k=1) + np.eye(sites, k=-1))
    M[0, 0] = inject + hop + sink
    source = np.zeros(sites)
    source[0] = inject
    return np.linalg.solve(M, source)


def master_occupation(inject, hop, sink, sites):
    """Occupations and first pair covariance from all 2**sites states."""
    size = 2 ** sites
    G = np.zeros((size, size))

    def add(old, new, rate):
        G[new, old] += rate
        G[old, old] -= rate

    for state in range(size):
        if not state & 1:
            add(state, state | 1, inject)
        for i in range(sites):
            if state >> i & 1:
                add(state, state ^ (1 << i), sink)
                if i == sites - 1:
                    add(state, state ^ (1 << i), hop)
            if i < sites - 1 and (state >> i & 1) != (state >> (i + 1) & 1):
                add(state, state ^ (3 << i), hop)
    G[-1] = 1.0
    source = np.zeros(size)
    source[-1] = 1.0
    prob = np.linalg.solve(G, source)
    occ = np.array([[st >> i & 1 for i in range(sites)]
                    for st in range(size)])
    mean = prob @ occ
    corr = prob @ (occ[:, 0] * occ[:, 1]) - mean[0] * mean[1]
    return mean, corr


# Exclusion: means close exactly although neighbours are correlated
mean_full, correlation = master_occupation(0.8, 1.0, 0.05, 6)
mean_closed = chain_occupation(0.8, 1.0, 0.05, 6)
assert np.allclose(mean_full, mean_closed, atol=1e-10)
assert abs(correlation) > 1e-4

# Discrete sites against the continuum plateau
spacing = C0 ** (-1 / 3)


def lattice_factor(a):
    return 1 - chain_occupation(nu * R0 / (C0 * a), D / a**2, kappa, 250)[0]


lattice = lattice_factor(spacing)
lattice_ratio = ((lattice - 1 / (1 + s))
                 / (lattice_factor(spacing / 2) - 1 / (1 + s)))
assert 1.7 < lattice_ratio < 2.3      # error is of first order in spacing

# Steady profile at several thicknesses, with and without bulk sink
sample_X = [5.0, 25.0, 100.0, 300.0]
for X in sample_X:
    assert abs(steady_factor(X, R0, D, kappa) / law_factor(X) - 1) < 1e-5
    assert abs(steady_factor(X, R0, D, 0.0) * (1 + X / ell) - 1) < 1e-8

# Full growth against the law
X_start = 1.0
times = np.array([10., 30., 100., 300., 1000., 3000., 8000., 14000., 16000.])
X_full, _ = simulate(times, X_start, D, kappa, C0)
X_law = np.array([law_thickness(t, X_start) for t in times])
deviation = np.max(np.abs(X_full / X_law - 1))
assert deviation < epsilon
# fourfold site density at unchanged lam and s: fourfold epsilon
X_dense, _ = simulate(times, X_start, D / 4, kappa / 4, 4 * C0)
deviation_dense = np.max(np.abs(X_dense / X_law - 1))
assert 3.0 < deviation_dense / deviation < 5.0

late_slope = (X_full[-1] - X_full[-2]) / (times[-1] - times[-2])
late_offset = X_full[-1] - late_slope * times[-1]
offset_start = offset + (X_start + s * lam
                         * np.log(np.cosh(X_start / lam))) / (1 + s)
assert abs(late_slope / v_plateau - 1) < epsilon
assert abs(late_offset / offset_start - 1) < 0.03   # finite epsilon

# Surface sink only: no plateau
X_nosink, _ = simulate(times, X_start, D, 0.0, C0)
X_parabola = -ell + np.sqrt((ell + X_start)**2 + 2 * ell * v0 * times)
assert np.max(np.abs(X_nosink / X_parabola - 1)) < epsilon
slope_nosink = (X_nosink[-1] - X_nosink[-2]) / (times[-1] - times[-2])
assert slope_nosink < 0.5 * late_slope

# Thick oxide purged of interstitials: rate jumps and relaxes
purge_times = np.array([1.0, 380.0, 400.0])
_, dose = simulate(purge_times, 600.0, D, kappa, C0, cells=150)
purge_first = dose[0] / purge_times[0]
purge_last = (dose[2] - dose[1]) / 20.0
purge_excess = dose[2] - purge_last * purge_times[2]
purge_formula = s / (2 * kappa * (1 + s)**2)
assert purge_first > 2 * purge_last
assert abs(purge_excess / purge_formula - 1) < 0.05  # finite epsilon

# Coupled oxygen and interstitial profiles at one thickness
X_ox = 300.0


def profiles(x, f):
    reaction = f[2] * f[0]
    return np.vstack((f[1], reaction, f[3], D * C0 / permeability * reaction))


def boundary(fa, fb):
    rate = fa[2] * (1 - fa[0])
    return np.array([fa[1] + s * rate, fb[0],
                     fa[3] - R0 * lam / permeability * rate, fb[2] - 1])


mesh = np.linspace(0, X_ox / lam, 60)
guess = np.vstack((0.8 * np.exp(-mesh), -0.8 * np.exp(-mesh),
                   np.ones_like(mesh), np.zeros_like(mesh)))
bvp = solve_bvp(profiles, boundary, mesh, guess, tol=1e-8, max_nodes=20000)
assert bvp.success
theta_i, g_i = bvp.y[0, 0], bvp.y[2, 0]
R_ox = R0 * g_i * (1 - theta_i)
drop = ((1 + nu) * R_ox * X_ox - D * C0 * theta_i) / permeability
ratio_ox = R_ox / (R0 * law_factor(X_ox))
assert abs(1 - g_i - drop) < 1e-6
assert g_i < ratio_ox < 1
X_oxygen = permeability / ((1 + nu) * R0 / (1 + s))


# Apparent barrier of the plateau from numerical rates
def thermal_rates(beta):
    shift = beta - 1 / kT
    return (R0 * np.exp(-E_R * shift), D * np.exp(-E_D * shift),
            kappa * np.exp(-E_kappa * shift))


def numerical_speed(beta):
    rate, diff, sink = thermal_rates(beta)
    return omega * (1 + nu) * rate * steady_factor(1500.0, rate, diff, sink)


step = 0.01
barrier_num = -(np.log(numerical_speed(1 / kT + step))
                - np.log(numerical_speed(1 / kT - step))) / (2 * step)
barrier = (E_R + s * (E_D + E_kappa) / 2) / (1 + s)
assert abs(barrier_num - barrier) < 1e-3
kT_cold = 0.09
r_c, d_c, k_c = thermal_rates(1 / kT_cold)
s_cold = nu * r_c / (C0 * np.sqrt(d_c * k_c))
cold_num = steady_factor(1500.0, r_c, d_c, k_c)
assert abs(cold_num * (1 + s_cold) - 1) < 1e-3

bohr = constants.physical_constants["Bohr radius"][0] / constants.angstrom
print(f"nu = {nu}; omega = {omega} A^3; C0 = {C0:.1e} A^-3")
print(f"D = {D} A^2/s; kappa = {kappa} 1/s; R0 = {R0} A^-2 s^-1")
print(f"oxygen permeability P = {permeability} A^-1 s^-1")
print(f"kT = {kT} eV; E_R, E_D, E_kappa = {E_R}, {E_D}, {E_kappa} eV")
print(f"lam = {lam:.1f} A; ell = {ell:.1f} A; s = {s:.3f}")
print(f"epsilon = {epsilon:.4f}")
print(f"initial rate v0 = {v0:.4f} A/s")
print(f"plateau rate = {v_plateau:.4f} A/s = {60*v_plateau:.3f} A/min")
print(f"offset for X0=0: {offset:.2f} A = {offset/bohr:.2f} bohr")
print(f"bound lam*ln2 = {lam*np.log(2):.2f} A")
for X in sample_X:
    print(f"X = {X:.0f} A: law R/R0 = {law_factor(X):.4f}, "
          f"numerical {steady_factor(X, R0, D, kappa):.4f}")
print(f"growth from X0 = {X_start} A: t (s), X full, X law, X no sink (A)")
for t, xf, xl, xn in zip(times, X_full, X_law, X_nosink):
    print(f"{t:.0f}  {xf:.2f}  {xl:.2f}  {xn:.2f}")
print(f"largest relative deviation = {deviation:.5f}")
print(f"same with 4x epsilon = {deviation_dense:.5f}")
print(f"late slope, full = {late_slope:.5f} A/s")
print(f"late offset, full = {late_offset:.2f} A")
print(f"late offset, law with X0 = {offset_start:.2f} A")
print(f"late slope without bulk sink = {slope_nosink:.5f} A/s")
print(f"purge: mean R/R0 in first second = {purge_first:.3f}")
print(f"purge: R/R0 after 380 to 400 s = {purge_last:.4f}")
print(f"purge excess: full {purge_excess:.3f} s, law {purge_formula:.3f} s")
print(f"oxygen at interface, X = {X_ox:.0f} A: g = {g_i:.4f}")
print(f"rate relative to law with oxygen drop = {ratio_ox:.4f}")
print(f"oxygen-limited thickness scale = {X_oxygen:.0f} A")
print(f"site spacing = {spacing:.2f} A")
print(f"plateau R/R0: lattice {lattice:.4f}, continuum {1/(1+s):.4f}")
print(f"lattice error ratio on halving spacing = {lattice_ratio:.3f}")
print(f"six-site chain: theta_1 master {mean_full[0]:.6f}, "
      f"closed {mean_closed[0]:.6f}")
print(f"six-site chain: pair covariance = {correlation:.6f}")
print(f"plateau barrier: law {barrier:.4f} eV, numerical {barrier_num:.4f} eV")
print(f"at kT = {kT_cold} eV: s = {s_cold:.3f}, plateau R/R0 = {cold_num:.4f}")
print("success")
```

It prints:

```
nu = 0.5; omega = 45.0 A^3; C0 = 1.0e-04 A^-3
D = 250.0 A^2/s; kappa = 0.025 1/s; R0 = 0.002 A^-2 s^-1
oxygen permeability P = 5.0 A^-1 s^-1
kT = 0.1 eV; E_R, E_D, E_kappa = 1.6, 2.6, 2.2 eV
lam = 100.0 A; ell = 25.0 A; s = 4.000
epsilon = 0.0135
initial rate v0 = 0.1350 A/s
plateau rate = 0.0270 A/s = 1.620 A/min
offset for X0=0: 55.45 A = 104.79 bohr
bound lam*ln2 = 69.31 A
X = 5 A: law R/R0 = 0.8334, numerical 0.8334
X = 25 A: law R/R0 = 0.5051, numerical 0.5051
X = 100 A: law R/R0 = 0.2471, numerical 0.2471
X = 300 A: law R/R0 = 0.2008, numerical 0.2008
growth from X0 = 1.0 A: t (s), X full, X law, X no sink (A)
10  2.27  2.27  2.27
30  4.64  4.64  4.64
100  11.76  11.76  11.75
300  27.06  27.06  26.97
1000  62.54  62.50  61.22
3000  131.21  131.04  119.80
8000  271.85  271.30  209.16
14000  434.68  433.64  284.00
16000  488.86  487.65  305.20
largest relative deviation = 0.00248
same with 4x epsilon = 0.01021
late slope, full = 0.02709 A/s
late offset, full = 55.43 A
late offset, law with X0 = 55.66 A
late slope without bulk sink = 0.01060 A/s
purge: mean R/R0 in first second = 0.668
purge: R/R0 after 380 to 400 s = 0.2006
purge excess: full 3.196 s, law 3.200 s
oxygen at interface, X = 300 A: g = 0.9685
rate relative to law with oxygen drop = 0.9830
oxygen-limited thickness scale = 8333 A
site spacing = 21.54 A
plateau R/R0: lattice 0.2178, continuum 0.2000
lattice error ratio on halving spacing = 2.029
six-site chain: theta_1 master 0.738549, closed 0.738549
six-site chain: pair covariance = -0.023137
plateau barrier: law 2.2400 eV, numerical 2.2400 eV
at kT = 0.09 eV: s = 9.730, plateau R/R0 = 0.0932
success
```
